# Choosing the Field Treatment for Hyperfine-Zeeman Spectra of Alkali D2 Lines: a numerical check

```python
"""
Hyperfine-Zeeman spectrum of an alkali D2 line (J=1/2 -> J=3/2).

Result under test: diagonalizing blocks of fixed m = mI + mJ of
  H = A I.J + Q K/[2I(2I-1)J(2J-1)] + mu*field*(gJ Jz + gI Iz),
  K = 3(I.J)^2 + 1.5 I.J - I(I+1)J(J+1),
and projecting the electronic dipole on the eigenvectors gives the
line frequencies and strengths. A and Q are the magnetic-dipole and
electric-quadrupole hyperfine constants (Q is usually written B).
Energies are frequencies in MHz, fields are in mT, times are in us.
mu is the Bohr magneton over h; q = +1, 0, -1 is the change of m.
Frequencies of lines are relative to the line without hyperfine
structure and field. The atom is a model with round parameters.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.linalg import expm
from sympy.physics.wigner import wigner_3j, wigner_6j

mu = physical_constants["Bohr magneton in Hz/T"][0] * 1e-9
g_spin = -physical_constants["electron g factor"][0]
g_exc = 1 + (g_spin - 1) / 3
g_nuc = -0.001
I = 1.5
A_gr, A_ex, Q_ex = 1000.0, 40.0, 10.0
fine_interval = 5.0e6
low_field, high_field = 5.0, 200.0
GROUND = (0.5, A_gr, 0.0, g_spin)
EXCITED = (1.5, A_ex, Q_ex, g_exc)


def raising(j, m):
    return np.sqrt(max(j * (j + 1) - m * (m + 1), 0.0))


def block_basis(spin, J, m):
    values = [J - k for k in range(int(2 * J + 1))]
    return [(mJ, m - mJ) for mJ in values if abs(m - mJ) <= spin]


def block(spin, J, A, Q, gJ, gI, field, m):
    """Matrix for fixed m, from explicit ladder-operator elements."""
    basis = block_basis(spin, J, m)
    n = len(basis)
    H = np.zeros((n, n))
    k = Q / (2*spin*(2*spin-1)*J*(2*J-1)) if Q else 0.0
    for a, (mJ, mI) in enumerate(basis):
        tI = 3 * mI**2 - spin * (spin + 1)
        tJ = 3 * mJ**2 - J * (J + 1)
        H[a, a] = A*mI*mJ + k*tI*tJ/2 + mu*field*(gJ*mJ + gI*mI)
        if a + 1 < n:
            c = raising(spin, mI) * raising(J, mJ - 1)
            H[a, a+1] = c * (A/2 + 0.75*k*(2*mI + 1)*(2*mJ - 1))
            H[a+1, a] = H[a, a+1]
        if a + 2 < n:
            c = raising(spin, mI) * raising(spin, mI + 1)
            c *= raising(J, mJ - 1) * raising(J, mJ - 2)
            H[a, a+2] = H[a+2, a] = 0.75 * k * c
    return H


def levels(manifold, field):
    """Rows (F, m, energy, vector); F labels follow order in a block."""
    J, A, Q, gJ = manifold
    result = []
    for m in range(-int(I + J), int(I + J) + 1):
        basis = block_basis(I, J, m)
        energy, vec = np.linalg.eigh(block(I, J, A, Q, gJ, g_nuc, field, m))
        labels = [F for F in range(int(abs(I-J)), int(I+J)+1) if F >= abs(m)]
        for s, F in enumerate(labels):
            full = np.zeros(int((2*J + 1) * (2*I + 1)))
            for a, (mJ, mI) in enumerate(basis):
                full[int((J - mJ)*(2*I + 1) + I - mI)] = vec[a, s]
            result.append((F, m, energy[s], full))
    return result


amplitude = {(0.5, 1): 1.0, (-0.5, 1): np.sqrt(1/3),
             (0.5, 0): np.sqrt(2/3), (-0.5, 0): np.sqrt(2/3),
             (0.5, -1): np.sqrt(1/3), (-0.5, -1): 1.0}


def electron_dipole(q):
    D = np.zeros((4, 2))
    for (m, qq), value in amplitude.items():
        if qq == q:
            D[int(1.5 - m - q), int(0.5 - m)] = value
    return D


def full_dipole(q):
    return np.kron(electron_dipole(q), np.eye(int(2*I + 1)))


def line_list(field, q):
    """Rows (strength, frequency, F, m, F', m')."""
    D = full_dipole(q)
    upper = levels(EXCITED, field)
    rows = []
    for F, m, E, v in levels(GROUND, field):
        for Fe, me, Ee, ve in upper:
            if me == m + q:
                rows.append(((ve @ D @ v)**2, Ee - E, F, m, Fe, me))
    return rows


# ---------- Cartesian definition of the Hamiltonian ----------
def spin_matrices(j):
    m = j - np.arange(int(2*j + 1))
    plus = np.diag([raising(j, x) for x in m[1:]], 1)
    return [(plus + plus.T)/2 + 0j, (plus - plus.T)/2j, np.diag(m) + 0j]


def cartesian(spin, J, A, Q, gJ, gI, field):
    Js = [np.kron(x, np.eye(int(2*spin + 1))) for x in spin_matrices(J)]
    Is = [np.kron(np.eye(int(2*J + 1)), x) for x in spin_matrices(spin)]
    one = np.eye(len(Js[0]))
    dot = sum(a @ b for a, b in zip(Is, Js))
    H = A*dot + mu*field*(gJ*Js[2] + gI*Is[2])
    if Q:
        def tensor(S, s, i, j):
            return 1.5*(S[i] @ S[j] + S[j] @ S[i]) - (i == j)*s*(s+1)*one
        total = sum(tensor(Is, spin, i, j) @ tensor(Js, J, i, j)
                    for i in range(3) for j in range(3))
        K = 3*dot @ dot + 1.5*dot - spin*(spin+1)*J*(J+1)*one
        assert np.allclose(total, 3*K, atol=1e-9)
        H = H + Q*total / (6*spin*(2*spin-1)*J*(2*J-1))
    return H


for spin in (1.5, 2.5, 3.5):
    for J, A, Q, gJ in (GROUND, EXCITED):
        H = cartesian(spin, J, A, Q, gJ, g_nuc, low_field)
        covered = np.zeros(H.shape, dtype=bool)
        for m in range(-int(spin + J), int(spin + J) + 1):
            ids = [int((J-mJ)*(2*spin+1) + spin-mI)
                   for mJ, mI in block_basis(spin, J, m)]
            grid = np.ix_(ids, ids)
            covered[grid] = True
            B = block(spin, J, A, Q, gJ, g_nuc, low_field, m)
            assert np.allclose(H[grid], B, atol=1e-9)
        assert np.max(np.abs(H[~covered])) < 1e-9

# ---------- Square-root formulas ----------
gap_gr = A_gr * (I + 0.5)
for field in (low_field, high_field):
    z = mu * field
    x = (g_spin - g_nuc) * z / gap_gr
    for F, m, E, v in levels(GROUND, field):
        if abs(m) == 2:
            root = 1 + np.sign(m) * x
        else:
            root = np.sqrt(1 + 4*m*x/(2*I + 1) + x*x)
        sign = 1 if F == 2 else -1
        formula = -A_gr/4 + g_nuc*z*m + sign*gap_gr*root/2
        assert abs(E - formula) < 1e-8
    for F, m, E, v in levels(EXCITED, field):
        if abs(m) == 3:
            formula = 9*A_ex/4 + Q_ex/4 + m*(g_exc + g_nuc)*z/2
            assert abs(E - formula) < 1e-8
        if abs(m) == 2:
            root = np.hypot(1.5*A_ex + Q_ex/2, (g_exc - g_nuc)*z/2)
            formula = 0.75*A_ex - Q_ex/4 + m*(g_exc + g_nuc)*z/2
            formula += root if F == 3 else -root
            assert abs(E - formula) < 1e-8

# ---------- Quartic that square roots alone cannot solve ----------
half = sp.Rational(1, 2)
ms = [3*half - k for k in range(4)]
Sz = sp.diag(*ms)
Sp = sp.zeros(4)
for k in range(3):
    Sp[k, k+1] = sp.sqrt(sp.Rational(15, 4) - ms[k+1]*(ms[k+1] + 1))
kron = sp.kronecker_product
exact = (kron(Sz, Sz) + half*(kron(Sp, Sp.T) + kron(Sp.T, Sp))
         + kron(Sz, sp.eye(4)))
ids = [4*i + 3 - i for i in range(4)]
small = exact.extract(ids, ids)
y = sp.symbols("y")
shift = small.trace() / 4
char = (16*((y/2 + shift)*sp.eye(4) - small).det(method="berkowitz"))
quartic = sp.Poly(sp.expand(char), y, domain="QQ")
one, zero, p, qc, r = quartic.all_coeffs()
cubic = sp.Poly([1, 2*p, p**2 - 4*r, -qc**2], y, domain="QQ")
assert one == 1 and zero == 0
assert quartic.is_irreducible and cubic.is_irreducible
numeric = np.linalg.eigvalsh(block(1.5, 1.5, 1.0, 0.0, 1/mu, 0.0, 1.0, 0))
ys = 2*(numeric - float(shift))
assert np.allclose([float(quartic.eval(sp.Float(t))) for t in ys], 0, atol=1e-8)
pair_squares = np.sort((ys[0] + ys[1:])**2)
cubic_roots = np.sort(np.roots([float(c) for c in cubic.all_coeffs()]).real)
assert np.allclose(pair_squares, cubic_roots, atol=1e-7)

# ---------- Zero-field energies and weak-field slopes ----------
zero_levels = {}
for name, manifold in (("ground", GROUND), ("excited", EXCITED)):
    J, A, Q, gJ = manifold
    step = 1e-3
    center = levels(manifold, 0.0)
    plus, minus = levels(manifold, step), levels(manifold, -step)
    for a, b, c in zip(center, plus, minus):
        F, m, E, v = a
        C = F*(F+1) - I*(I+1) - J*(J+1)
        casimir = A*C/2
        if Q:
            casimir += Q*(0.75*C*(C+1) - I*(I+1)*J*(J+1)) / (
                2*I*(2*I-1)*J*(2*J-1))
        assert abs(E - casimir) < 1e-8
        gF = 0.0
        if F:
            gF = (gJ*(F*(F+1) + J*(J+1) - I*(I+1))
                  + g_nuc*(F*(F+1) + I*(I+1) - J*(J+1))) / (2*F*(F+1))
        assert abs((b[2] - c[2])/(2*step) - mu*gF*m) < 1e-4
        zero_levels[name, F] = (E, gF)

# ---------- Certified absence of crossings inside a block ----------
step = 0.1
fields = np.linspace(0, high_field, int(round(high_field/step)) + 1)
smallest_gap = {}
for name, manifold in (("ground", GROUND), ("excited", EXCITED)):
    J, A, Q, gJ = manifold
    gaps = []
    for m in range(-int(I+J), int(I+J)+1):
        H0 = block(I, J, A, Q, gJ, g_nuc, 0.0, m)
        if len(H0) == 1:
            continue
        H1 = block(I, J, A, Q, gJ, g_nuc, 1.0, m) - H0
        E = np.linalg.eigvalsh(H0 + fields[:, None, None]*H1)
        gap = np.min(np.diff(E, axis=1))
        slope_spread = np.ptp(np.diag(H1))
        assert gap > slope_spread * step / 2
        gaps.append(gap)
    smallest_gap[name] = min(gaps)


# ---------- Strong-field energies ----------
def diagonal_error(field):
    errors = []
    for m in range(-3, 4):
        H = block(I, 1.5, A_ex, Q_ex, g_exc, g_nuc, field, m)
        errors.extend(abs(np.linalg.eigvalsh(H) - np.sort(np.diag(H))))
    return max(errors)


assert abs(diagonal_error(1000.0)/diagonal_error(2000.0) - 2) < 0.05

# ---------- Dipole, g factor and fine-structure mixing from L and S ----------
Ls = [np.kron(a, np.eye(2)) for a in spin_matrices(1)]
Ss = [np.kron(np.eye(3), a) for a in spin_matrices(0.5)]
Jtot = [a + b for a, b in zip(Ls, Ss)]
lower = (Jtot[0] - 1j*Jtot[1]).real
state = np.eye(6)[0]
coupled = [state]
for k in range(3):
    state = lower @ state
    state = state / np.linalg.norm(state)
    coupled.append(state)
moment = (Ls[2] + g_spin*Ss[2]).real
for k, state in enumerate(coupled):
    assert abs(state @ moment @ state - g_exc*(1.5 - k)) < 1e-12
for q in (1, 0, -1):
    direct = np.array([[v[2*(1-q) + s] for s in range(2)] for v in coupled])
    assert np.allclose(direct, electron_dipole(q), atol=1e-12)


def fine_shift(field):
    return 2/9*((g_spin - 1)*mu*field)**2 / fine_interval


def fine_mixing(field):
    return np.sqrt(2)/3*(g_spin - 1)*mu*field / fine_interval


LS = sum(a @ b for a, b in zip(Ls, Ss)).real
E, V = np.linalg.eigh(2*fine_interval/3*LS + mu*high_field*moment)
shift_direct = E[-2] - fine_interval/3 - g_exc*mu*high_field/2
assert abs(shift_direct/fine_shift(high_field) - 1) < 2e-3
J2 = sum(a @ a for a in Jtot).real
weight = V[:, -2] @ (3.75*np.eye(6) - J2) @ V[:, -2] / 3
assert abs(np.sqrt(weight)/fine_mixing(high_field) - 1) < 2e-3

# ---------- Line strengths, sum rules, centroids, correlation ----------
for q in (1, 0, -1):
    for S, nu, F, m, Fe, me in line_list(0.0, q):
        three = float(wigner_3j(Fe, 1, F, -me, q, m))
        six = float(wigner_6j(half, 3*half, 1, Fe, F, 3*half))
        expected = 4*(2*F+1)*(2*Fe+1)*three**2*six**2
        assert abs(S - expected) < 1e-10

centroids = {}
for field in (low_field, high_field):
    from_ground, to_excited = {}, {}
    Hg = cartesian(I, *GROUND, g_nuc, field)
    He = cartesian(I, *EXCITED, g_nuc, field)
    for q in (1, 0, -1):
        rows = line_list(field, q)
        S = np.array([row[0] for row in rows])
        nu = np.array([row[1] for row in rows])
        for row in rows:
            g, e = row[2:4], row[4:6]
            from_ground[g] = from_ground.get(g, 0) + row[0]
            to_excited[e] = to_excited.get(e, 0) + row[0]
        assert abs(S.sum() - 16/3) < 1e-10
        center = S @ nu / S.sum()
        assert abs(center - q*mu*field*(5*g_exc - g_spin)/4) < 1e-8
        centroids[field, q] = center
        D = full_dipole(q)
        for t in (0.0007, 0.013, 0.11):
            direct = np.trace(D.T @ expm(-2j*np.pi*He*t) @ D
                              @ expm(2j*np.pi*Hg*t))
            assert abs(direct - S @ np.exp(-2j*np.pi*nu*t)) < 1e-8
    assert np.allclose(list(from_ground.values()), 2, atol=1e-10)
    assert np.allclose(list(to_excited.values()), 1, atol=1e-10)


def induced(field, q):
    return sum(r[0] for r in line_list(field, q) if abs(r[4] - r[2]) == 2)


def weak_remainder(field):
    S = np.sort([r[0] for r in line_list(field, 1)])
    return S[:-8].sum()


# The quadratic law is a weak-field limit: for q = +1 and -1 the next
# term is cubic, so the Zeeman energy must be tiny against every gap.
for q in (1, 0, -1):
    assert induced(0.0, q) < 1e-20
    assert abs(induced(0.002, q)/induced(0.001, q) - 4) < 0.05
assert abs(weak_remainder(2000.0)/weak_remainder(4000.0) - 4) < 0.2

# ---------- Worked example ----------
print(f"Bohr magneton/h = {mu:.6f} MHz/mT; I = {I}")
print(f"A_g = {A_gr:.0f}, A_e = {A_ex:.0f}, B_e = {Q_ex:.0f} MHz")
print(f"g_ground = {g_spin:.6f}, g_excited = {g_exc:.6f}, g_I = {g_nuc}")
print(f"fine-structure interval = {fine_interval:.0f} MHz")
print(f"fields: {low_field:.0f} and {high_field:.0f} mT")
print(f"mu*field/h at {low_field:.0f} mT = {mu*low_field:.4f} MHz")
x_low = (g_spin-g_nuc)*mu*low_field/gap_gr
x_high = (g_spin-g_nuc)*mu*high_field/gap_gr
print(f"ground x at the two fields = {x_low:.5f}, {x_high:.5f}")
for (name, F), (E, gF) in zero_levels.items():
    print(f"zero field {name} F={F}: {E:.3f} MHz, g_F={gF:.6f}")
print("quartic coefficients:", *quartic.all_coeffs())
print("resolvent cubic coefficients:", *cubic.all_coeffs())
print("excited m=0 matrix at 5 mT (MHz), mJ=3/2,1/2,-1/2,-3/2:")
for row in block(I, 1.5, A_ex, Q_ex, g_exc, g_nuc, low_field, 0):
    print("  " + " ".join(f"{a:10.4f}" for a in row))
for name, manifold in (("ground", GROUND), ("excited", EXCITED)):
    states = levels(manifold, low_field)
    for m in sorted({s[1] for s in states}):
        text = ", ".join(f"F{s[0]}:{s[2]:.3f}" for s in states if s[1] == m)
        print(f"5 mT {name} m={m:+d} (MHz): {text}")
linear_error = max(abs(E - zero_levels["excited", F][0]
                       - zero_levels["excited", F][1]*m*mu*low_field)
                   for F, m, E, v in levels(EXCITED, low_field))
print(f"max excited linear-Zeeman error, 5 mT = {linear_error:.3f} MHz")
print(f"max excited diagonal error, 5 mT = {diagonal_error(5.0):.3f} MHz")
print(f"max excited diagonal error, 200 mT = {diagonal_error(200.0):.3f} MHz")
print(f"smallest sampled gap within excited blocks = "
      f"{smallest_gap['excited']:.3f} MHz")
rows = sorted(line_list(low_field, 1), key=lambda row: -row[0])
print(f"sigma+ transitions allowed by m = {len(rows)}; strongest at 5 mT:")
for S, nu, F, m, Fe, me in rows[:8]:
    print(f"  F{F},m={m:+d} -> F'{Fe},m'={me:+d}: {nu:.3f} MHz, S={S:.5f}")
print("|Delta F|=2 strength at 5 mT, sigma+, pi, sigma-: "
      + ", ".join(f"{induced(low_field, q):.5f}" for q in (1, 0, -1)))
print(f"total strength per polarization = {sum(r[0] for r in rows):.6f}")
print(f"sigma+ centroid at 5, 200 mT = {centroids[low_field, 1]:.3f}, "
      f"{centroids[high_field, 1]:.3f} MHz")
for field in (low_field, high_field):
    share = 1 - weak_remainder(field)/(16/3)
    print(f"share of 8 strongest sigma+ lines, {field:.0f} mT = {share:.5f}")
print(f"neglected P1/2 shift at 5, 200 mT = {fine_shift(low_field):.6f}, "
      f"{fine_shift(high_field):.4f} MHz")
print(f"P1/2 mixing amplitude at 200 mT = {fine_mixing(high_field):.3e}")
print("all tests passed")
```

Output:

```
Bohr magneton/h = 13.996245 MHz/mT; I = 1.5
A_g = 1000, A_e = 40, B_e = 10 MHz
g_ground = 2.002319, g_excited = 1.334106, g_I = -0.001
fine-structure interval = 5000000 MHz
fields: 5 and 200 mT
mu*field/h at 5 mT = 69.9812 MHz
ground x at the two fields = 0.07010, 2.80389
zero field ground F=2: 750.000 MHz, g_F=0.499830
zero field ground F=1: -1250.000 MHz, g_F=-0.501830
zero field excited F=3: 92.500 MHz, g_F=0.666553
zero field excited F=2: -37.500 MHz, g_F=0.666553
zero field excited F=1: -107.500 MHz, g_F=0.666553
zero field excited F=0: -137.500 MHz, g_F=0.000000
quartic coefficients: 1 0 -52 -32 164
resolvent cubic coefficients: 1 -104 2048 -1024
excited m=0 matrix at 5 mT (MHz), mJ=3/2,1/2,-1/2,-3/2:
     52.6486    55.0000     5.0000     0.0000
     55.0000    39.2162    80.0000     5.0000
      5.0000    80.0000   -54.2162    55.0000
      0.0000     5.0000    55.0000  -227.6486
5 mT ground m=-2 (MHz): F2:680.043
5 mT ground m=-1 (MHz): F1:-1216.789, F2:716.929
5 mT ground m=+0 (MHz): F1:-1252.454, F2:752.454
5 mT ground m=+1 (MHz): F1:-1286.897, F2:786.757
5 mT ground m=+2 (MHz): F2:819.957
5 mT excited m=-3 (MHz): F3:-47.439
5 mT excited m=-2 (MHz): F2:-145.839, F3:14.254
5 mT excited m=-1 (MHz): F1:-203.743, F2:-60.787, F3:72.091
5 mT excited m=+0 (MHz): F0:-244.842, F1:-90.959, F2:21.800, F3:124.002
5 mT excited m=+1 (MHz): F1:-110.451, F2:32.506, F3:165.384
5 mT excited m=+2 (MHz): F2:40.746, F3:200.839
5 mT excited m=+3 (MHz): F3:232.439
max excited linear-Zeeman error, 5 mT = 107.342 MHz
max excited diagonal error, 5 mT = 71.353 MHz
max excited diagonal error, 200 mT = 1.305 MHz
smallest sampled gap within excited blocks = 30.000 MHz
sigma+ transitions allowed by m = 22; strongest at 5 mT:
  F2,m=+2 -> F'3,m'=+3: -587.519 MHz, S=1.00000
  F2,m=+1 -> F'3,m'=+2: -585.919 MHz, S=0.82501
  F2,m=+0 -> F'3,m'=+1: -587.070 MHz, S=0.64084
  F1,m=-1 -> F'2,m'=+0: 1238.589 MHz, S=0.63085
  F1,m=+0 -> F'2,m'=+1: 1284.959 MHz, S=0.51477
  F1,m=+1 -> F'2,m'=+2: 1327.644 MHz, S=0.44719
  F2,m=-1 -> F'3,m'=+0: -592.927 MHz, S=0.43913
  F2,m=-2 -> F'3,m'=-1: -607.951 MHz, S=0.19274
|Delta F|=2 strength at 5 mT, sigma+, pi, sigma-: 0.17883, 0.12959, 0.13898
total strength per polarization = 5.333333
sigma+ centroid at 5, 200 mT = 81.672, 3266.873 MHz
share of 8 strongest sigma+ lines, 5 mT = 0.87947
share of 8 strongest sigma+ lines, 200 mT = 0.98384
neglected P1/2 shift at 5, 200 mT = 0.000219, 0.3499 MHz
P1/2 mixing amplitude at 200 mT = 2.645e-04
all tests passed
```
